# Two phonon-assisted onsets at an indirect absorption edge: test program

```python
# Result under test: phonon-assisted absorption across an indirect gap,
#   alpha(E) = A [ n (E-Eg+W)^2 + (n+1) (E-Eg-W)^2 ],
# each square present only where its bracket is positive.
# E photon energy, Eg indirect gap, W phonon energy (all eV),
# n = 1/(exp(W/kT)-1) phonon occupation, A strength in cm^-1 eV^-2.
# Onsets are 2W apart; coefficient ratio (n+1)/n = exp(W/kT).
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import minimize_scalar, brentq

k_B = const.k / const.e                                    # eV/K
hb2_2m = const.hbar**2 / (2 * const.m_e) / const.e * 1e18  # eV nm^2
hc = const.h * const.c / const.e * 1e9                     # eV nm

# Round model parameters, roughly in the regime of a silicon layer
gap, phonon, temp, strength = 1.10, 0.060, 300.0, 4000.0
m_hole, m_long, m_trans, valleys = 0.5, 0.9, 0.2, 6
direct_gap, permittivity = 3.4, 12.0
kT = k_B * temp
n_ph = 1 / np.expm1(phonon / kT)
ratio = np.exp(phonon / kT)


# ---- Test: second-order coupling from exact diagonalization ----
def half_splitting(number, emission, photon_first):
    """Smallest half-gap of the resonant pair: the effective coupling."""
    size, detuning, r, g = 9, 2.03, 2e-3, 2e-3
    low = np.diag(np.sqrt(np.arange(1, size)), 1)
    one, shift = np.eye(size), low + low.T
    first = np.zeros((3, 3))
    first[0, 1] = first[1, 0] = 1
    second = np.zeros((3, 3))
    second[1, 2] = second[2, 1] = 1
    if photon_first:
        coupling = r * np.kron(first, one) + g * np.kron(second, shift)
    else:
        coupling = g * np.kron(first, shift) + r * np.kron(second, one)
    ladder = np.kron(np.eye(3), np.diag(np.arange(size) * phonon))

    def splitting(final_energy):
        levels = np.kron(np.diag([0, detuning, final_energy]), one)
        values = np.linalg.eigvalsh(levels + ladder + coupling)
        near = np.argsort(abs(values - number * phonon))[:2]
        return abs(values[near[0]] - values[near[1]])

    centre = -phonon if emission else phonon
    best = minimize_scalar(splitting, method="bounded",
                           bounds=(centre - 1e-4, centre + 1e-4),
                           options={"xatol": 1e-10})
    sign = 1 if emission else -1
    denominator = detuning if photon_first else detuning + sign * phonon
    quanta = number + 1 if emission else number
    return best.fun / 2, r * g * np.sqrt(quanta) / denominator


for photon_first in (True, False):
    for emission in (True, False):
        found, formula = half_splitting(2, emission, photon_first)
        assert abs(found / formula - 1) < 2e-3

# ---- Test: thermal strengths from explicit ladder matrices ----
size = 400
lower = np.diag(np.sqrt(np.arange(1, size)), 1)
weights = np.exp(-np.arange(size) * phonon / kT)
weights /= weights.sum()
absorb_sum = ((lower**2).sum(axis=0) * weights).sum()
emit_sum = ((lower.T**2).sum(axis=0) * weights).sum()
assert abs(absorb_sum / n_ph - 1) < 1e-9
assert abs(emit_sum / absorb_sum / ratio - 1) < 1e-9

# ---- Test: convolution of two square-root densities of states ----
for delta in (0.05, 0.2):
    area = quad(lambda x: np.sqrt(x * (delta - x)), 0, delta)[0]
    assert abs(area / (np.pi * delta**2 / 8) - 1) < 1e-6

# ---- Test: full result by counting discrete k states in a box ----
box = 100.0                                                # nm
axis = np.arange(-43, 44)
kx, ky, kz = np.meshgrid(*[(axis + s) * 2 * np.pi / box
                           for s in (0.13, 0.29, 0.41)], indexing="ij")
hole = (hb2_2m * (kx**2 + ky**2 + kz**2) / m_hole).ravel()
electron = (hb2_2m * ((kx**2 + ky**2) / m_trans + kz**2 / m_long)).ravel()
holes = hole[hole < 0.27]
electrons = np.sort(electron[electron < 0.27])


def count_pairs(delta):
    """Number of (hole, electron) pairs with total energy below delta."""
    if delta <= 0:
        return 0
    return int(np.searchsorted(electrons, delta - holes).sum())


m_dos = (m_long * m_trans**2) ** (1 / 3)
dos_h = (m_hole / hb2_2m) ** 1.5 / (4 * np.pi**2)
dos_e = (m_dos / hb2_2m) ** 1.5 / (4 * np.pi**2)
worst_count = 0.0
for energy in (1.12, 1.20, 1.30):
    counted = (absorb_sum * count_pairs(energy - gap + phonon)
               + emit_sum * count_pairs(energy - gap - phonon))
    up = max(energy - gap + phonon, 0)
    down = max(energy - gap - phonon, 0)
    predicted = (box**6 * dos_h * dos_e * np.pi / 24
                 * (n_ph * up**3 + n_ph * ratio * down**3))
    worst_count = max(worst_count, abs(counted / predicted - 1))
assert worst_count < 0.01       # finite box: surface error of the count
power_free = np.log2(count_pairs(0.2) / count_pairs(0.1))
vertical = hole + electron
power_vert = np.log2((vertical < 0.2).sum() / (vertical < 0.1).sum())
assert abs(power_free - 3) < 0.05 and abs(power_vert - 1.5) < 0.05

# ---- Spectra: ideal and with neglected effects ----
nodes, node_w = np.polynomial.legendre.leggauss(80)
angle, angle_w = (nodes + 1) * np.pi / 4, node_w * np.pi / 4


def convolve(delta, dos_a, dos_b):
    d = np.maximum(np.atleast_1d(delta), 1e-12)[:, None]
    s, c = np.sin(angle), np.cos(angle)
    return (dos_a(d * s**2) * dos_b(d * c**2) * 2 * d * s * c) @ angle_w


def free_pairs(delta):
    return np.pi / 8 * np.maximum(delta, 0) ** 2


def bent_pairs(delta, bend=0.5):
    """Both bands obey e(1 + bend e) = parabola; bend in 1/eV."""
    def dos(e):
        return np.sqrt(e * (1 + bend * e)) * (1 + 2 * bend * e)
    return convolve(delta, dos, dos)


def coulomb_factor(x):
    """Contact density relative to free motion; x = sqrt(R/energy)."""
    return 2 * np.pi * x / -np.expm1(-2 * np.pi * x)


m_opt = 3 / (2 / m_trans + 1 / m_long)
m_red = 1 / (1 / m_hole + 1 / m_opt)
rydberg_eV = const.value("Rydberg constant times hc in eV")
binding = rydberg_eV * m_red / permittivity**2


def exciton_pairs(delta, R=binding):
    delta = np.atleast_1d(delta)
    cont = convolve(delta, np.sqrt,
                    lambda e: np.sqrt(e) * coulomb_factor(np.sqrt(R / e)))
    level = np.arange(1, 301)
    room = np.maximum(delta[:, None] + R / level**2, 0)
    return cont + (4 * np.pi * R**1.5 / level**3 * np.sqrt(room)).sum(axis=1)


assert abs(exciton_pairs(0.1, 1e-12)[0] / free_pairs(0.1) - 1) < 1e-3
assert abs(bent_pairs(0.1, 0.0)[0] / free_pairs(0.1) - 1) < 1e-6

# Contact factor from the radial Coulomb equation, attraction eta
eta, start, end = 0.5, 1e-6, 400.0
wave = solve_ivp(lambda x, y: [y[1], -(1 + 2 * eta / x) * y[0]],
                 (start, end), [start, 1.0], method="DOP853",
                 rtol=1e-9, atol=1e-12).y[:, -1]
k_loc = np.sqrt(1 + 2 * eta / end)
amplitude2 = wave[0]**2 * k_loc + wave[1]**2 / k_loc
assert abs(1 / amplitude2 / coulomb_factor(eta) - 1) < 2e-3


def alpha(energy, pairs=free_pairs, w=phonon):
    occ = 1 / np.expm1(w / kT)
    return strength * 8 / np.pi * (occ * pairs(energy - gap + w)
                                   + (occ + 1) * pairs(energy - gap - w))


def read_onsets(spectrum):
    """Two-line reading: lower onset, spacing, coefficient ratio."""
    e1, e2 = np.linspace(1.07, 1.14, 15), np.linspace(1.20, 1.28, 17)
    s1, c1 = np.polyfit(e1, np.sqrt(spectrum(e1)), 1)
    rest = np.maximum(spectrum(e2) - (s1 * e2 + c1) ** 2, 0)
    s2, c2 = np.polyfit(e2, np.sqrt(rest), 1)
    return -c1 / s1, -c2 / s2 + c1 / s1, (s2 / s1) ** 2


# ---- Test: intercept of a single line far above both onsets ----
far, step = gap + 100.0, 0.01
slope = (np.sqrt(alpha(far + step)) - np.sqrt(alpha(far - step))) / (2 * step)
intercept = far - np.sqrt(alpha(far)) / slope
single_limit = gap + phonon * np.tanh(phonon / (2 * kT))
assert abs(intercept - single_limit) < 1e-4

# ---- Worked example ----
print(f"gap {gap:.3f} eV, phonon {phonon:.3f} eV, T {temp:.0f} K")
print(f"strength A {strength:.0f} cm^-1 eV^-2, kT {kT:.5f} eV")
print(f"phonon occupation n {n_ph:.4f}, n+1 {n_ph + 1:.4f}")
print(f"coefficient ratio exp(W/kT) {ratio:.3f}")
print(f"A n {strength * n_ph:.1f}, A(n+1) {strength * (n_ph + 1):.1f} cm^-1 eV^-2")
for name, onset in (("lower", gap - phonon), ("upper", gap + phonon)):
    print(f"{name} onset {onset:.3f} eV = {hc / onset:.1f} nm")
print(f"onset spacing {2 * phonon:.3f} eV")
for energy in (1.06, 1.10, 1.14, 1.18, 1.22, 1.26):
    part_a = strength * n_ph * max(energy - gap + phonon, 0) ** 2
    part_e = strength * (n_ph + 1) * max(energy - gap - phonon, 0) ** 2
    print(f"E {energy:.2f} eV: absorption part {part_a:.3f}, emission part "
          f"{part_e:.3f}, sum {part_a + part_e:.3f} cm^-1")
for t in (77, 150, 300, 400):
    x = phonon / (k_B * t)
    print(f"T {t} K: n {1 / np.expm1(x):.3e}, ratio {np.exp(x):.4g}")
e_fit = np.linspace(1.20, 1.30, 21)
s, c = np.polyfit(e_fit, np.sqrt(alpha(e_fit)), 1)
print(f"single line fitted 1.20-1.30 eV: intercept {-c / s:.4f} eV")
print(f"single line, far limit: intercept {single_limit:.4f} eV")
for label, thick_cm in (("50 um", 50e-4), ("200 nm", 200e-7)):
    needed = 1e-3 / thick_cm
    seen = brentq(lambda e: alpha(e) - needed, gap - phonon, 2.0)
    print(f"{label} layer: alpha d = 0.001 needs {needed:.2f} cm^-1, "
          f"reached at {seen:.4f} eV")
print(f"box count vs formula: worst deviation {100 * worst_count:.2f} %")
print(f"power of pair count: free {power_free:.3f}, vertical {power_vert:.3f}")

# ---- Size of neglected effects ----
print("two-line reading, windows 1.07-1.14 and 1.20-1.28 eV:")
weak_phonon, weak_share = 0.020, 0.1


def inverse_energy(e):
    return alpha(e) * gap / e


def with_denominator(e):
    return inverse_energy(e) * ((direct_gap - gap) / (direct_gap - e)) ** 2


cases = (("ideal", alpha), ("1/E factor", inverse_energy),
         ("1/E and denominator", with_denominator),
         ("non-parabolic 0.5/eV", lambda e: alpha(e, bent_pairs)),
         ("weak second branch",
          lambda e: alpha(e) + weak_share * alpha(e, w=weak_phonon)),
         ("exciton", lambda e: alpha(e, exciton_pairs)))
for label, spectrum in cases:
    low_onset, spacing, read_ratio = read_onsets(spectrum)
    print(f" {label}: lower {low_onset:.4f} eV, spacing "
          f"{1e3 * spacing:.1f} meV, ratio {read_ratio:.2f}")
print(f"second branch: {weak_phonon:.3f} eV, relative strength {weak_share}")
print(f"direct gap {direct_gap} eV, relative permittivity {permittivity}")
print(f"masses (m0): hole {m_hole}, electron {m_long} and {m_trans}, "
      f"reduced {m_red:.3f}")
print(f"exciton binding {1e3 * binding:.1f} meV")
for delta in (0.05, 0.10, 0.20):
    gain = exciton_pairs(delta)[0] / free_pairs(delta)
    print(f"exciton enhancement {delta:.2f} eV above edge: {gain:.2f}")
first_order = ((direct_gap - phonon) / (direct_gap + phonon)) ** 2
print(f"ratio factor if phonon acts first, via empty higher state: {first_order:.3f}")
k_spread = np.sqrt(0.05 * m_hole / hb2_2m)                 # 1/nm
velocity = 2e3                                             # m/s
spread = const.hbar * velocity * k_spread * 1e9 / const.e
print(f"phonon spread, 2 km/s, hole energy 0.05 eV: {1e3 * spread:.2f} meV")
field = 1e-3                                               # V/nm = 10 kV/cm
blur = (field**2 * hb2_2m / m_red) ** (1 / 3)
print(f"electro-optic energy at 0.01 MV/cm, averaged mass: {1e3 * blur:.2f} meV")
n_c = 2 * valleys * (m_dos * kT / (4 * np.pi * hb2_2m)) ** 1.5 * 1e21
print(f"band-edge filling, 1e16 cm^-3 electrons in six valleys: {1e16 / n_c:.2e}")
drift = 0.25                                               # meV/K, rough
print(f"gap drift at {drift} meV/K over 100 K: {drift * 100:.0f} meV")
print("success")
```

Output:

```
gap 1.100 eV, phonon 0.060 eV, T 300 K
strength A 4000 cm^-1 eV^-2, kT 0.02585 eV
phonon occupation n 0.1089, n+1 1.1089
coefficient ratio exp(W/kT) 10.185
A n 435.5, A(n+1) 4435.5 cm^-1 eV^-2
lower onset 1.040 eV = 1192.2 nm
upper onset 1.160 eV = 1068.8 nm
onset spacing 0.120 eV
E 1.06 eV: absorption part 0.174, emission part 0.000, sum 0.174 cm^-1
E 1.10 eV: absorption part 1.568, emission part 0.000, sum 1.568 cm^-1
E 1.14 eV: absorption part 4.355, emission part 0.000, sum 4.355 cm^-1
E 1.18 eV: absorption part 8.536, emission part 1.774, sum 10.310 cm^-1
E 1.22 eV: absorption part 14.110, emission part 15.968, sum 30.078 cm^-1
E 1.26 eV: absorption part 21.078, emission part 44.355, sum 65.433 cm^-1
T 77 K: n 1.183e-04, ratio 8455
T 150 K: n 9.734e-03, ratio 103.7
T 300 K: n 1.089e-01, ratio 10.18
T 400 K: n 2.127e-01, ratio 5.701
single line fitted 1.20-1.30 eV: intercept 1.1361 eV
single line, far limit: intercept 1.1493 eV
50 um layer: alpha d = 0.001 needs 0.20 cm^-1, reached at 1.0614 eV
200 nm layer: alpha d = 0.001 needs 50.00 cm^-1, reached at 1.2446 eV
box count vs formula: worst deviation 0.00 %
power of pair count: free 3.000, vertical 1.503
two-line reading, windows 1.07-1.14 and 1.20-1.28 eV:
 ideal: lower 1.0400 eV, spacing 120.0 meV, ratio 10.18
 1/E factor: lower 1.0383 eV, spacing 120.2 meV, ratio 8.78
 1/E and denominator: lower 1.0399 eV, spacing 120.4 meV, ratio 10.42
 non-parabolic 0.5/eV: lower 1.0422 eV, spacing 120.0 meV, ratio 10.95
 weak second branch: lower 1.0478 eV, spacing 102.6 meV, ratio 7.81
 exciton: lower 0.9715 eV, spacing 114.8 meV, ratio 9.20
second branch: 0.020 eV, relative strength 0.1
direct gap 3.4 eV, relative permittivity 12.0
masses (m0): hole 0.5, electron 0.9 and 0.2, reduced 0.175
exciton binding 16.6 meV
exciton enhancement 0.05 eV above edge: 14.49
exciton enhancement 0.10 eV above edge: 7.21
exciton enhancement 0.20 eV above edge: 4.22
ratio factor if phonon acts first, via empty higher state: 0.932
phonon spread, 2 km/s, hole energy 0.05 eV: 1.07 meV
electro-optic energy at 0.01 MV/cm, averaged mass: 6.01 meV
band-edge filling, 1e16 cm^-3 electrons in six valleys: 3.50e-04
gap drift at 0.25 meV/K over 100 K: 25 meV
success
```
